# Faust-Henry Coefficient and LO/TO Raman Ratio in Zincblende Crystals, with GaAs

A zincblende crystal scatters light whose photon energy lies below the band gap. The scattering phonon is a zone-centre optical mode, longitudinal (LO) or transverse (TO). Both modes displace the ions, but the LO mode also carries a macroscopic electric field, and each of these changes the optical susceptibility. The problem is to find how the two changes combine, what this does to the Raman intensities, and what follows for GaAs.

Hartree atomic units are used until part (f), with \(\mathbf D=\mathbf E+4\pi\mathbf P\). The vector \(\mathbf u\) is the anion displacement minus the cation displacement, \(\mu\) the reduced mass of the ion pair and \(V\) the primitive cell volume. To lowest order, the energy per cell at given \(\mathbf u\) and macroscopic field \(\mathbf E\) is

\[
H=\tfrac12Ku^2-e^*\,\mathbf u\cdot\mathbf E-\tfrac12V\chi_\infty E^2 ,
\]

with force constant \(K\), dynamical charge \(e^*\) and clamped-ion susceptibility \(\chi_\infty\). The phonons are harmonic, there are no free carriers, the cell shape is fixed, and the electrons follow the phonon without delay. Scattering that depends on the phonon wavevector through the electronic matrix elements is left out.

## (a) Form of the modulation

**Which components of \(\delta\chi_{ij}\) can be linear in \(\mathbf u\) and \(\mathbf E\)?**

Write \(\delta\chi_{ij}=A_{ijk}u_k\). A half-turn about \(z\) reverses \(x\) and \(y\), so \(A_{ijk}\) survives only if \(x\) and \(y\) together occur an even number of times among its indices. Half-turns about \(x\) and \(y\) give the same condition for the other pairs. The numbers of \(x\), \(y\) and \(z\) indices therefore have equal parity. Their sum is three, so each is odd, and each equals one.

The threefold axes make cyclic permutations equal. The mirror plane that exchanges \(x\) and \(y\) makes the remaining permutations equal. The field is also a vector, so the same argument applies to it:

\[
\delta\chi_{ij}=|\epsilon_{ijk}|\,(a\,u_k+b\,E_k).
\]

Here \(a\) is the deformation coefficient, taken at zero field, and \(b\) is the electro-optic coefficient, taken with clamped ions.

## (b) Frequencies and fields of the two modes

**Find \(\omega_T\), \(\omega_L\) and the field that accompanies each mode.**

Differentiating \(H\) gives the force and the polarization:

\[
\mu\ddot{\mathbf u}=-K\mathbf u+e^*\mathbf E,\qquad
\mathbf P=-\frac1V\frac{\partial H}{\partial\mathbf E}=\frac{e^*\mathbf u}{V}+\chi_\infty\mathbf E .
\]

For a transverse wave, Maxwell's equations give \(c^2q^2\mathbf E=\omega^2(\mathbf E+4\pi\mathbf P)\), hence

\[
\mathbf E=\frac{4\pi\omega^2}{c^2q^2-\omega^2}\,\mathbf P .
\]

In backscattering \(q\) is about twice the light wavevector in the crystal, so \(cq\gg\omega\) and the field is negligible. Thus \(\omega_T^2=K/\mu\).

For a longitudinal wave, \(\nabla\cdot\mathbf D=0\) requires \(\mathbf D=0\). With \(\varepsilon_\infty=1+4\pi\chi_\infty\),

\[
\varepsilon_\infty\mathbf E+\frac{4\pi e^*\mathbf u}{V}=0
\quad\Rightarrow\quad
\mathbf E=-\frac{4\pi e^*}{V\varepsilon_\infty}\mathbf u .
\]

Inserting this into the equation of motion adds a restoring force:

\[
\omega_L^2-\omega_T^2=\frac{4\pi e^{*2}}{V\mu\varepsilon_\infty}.
\]

In a static field the ions settle at \(\mathbf u=e^*\mathbf E/K\), so \(\varepsilon_0=\varepsilon_\infty+4\pi e^{*2}/(VK)\). Division by \(\varepsilon_\infty\) gives the Lyddane-Sachs-Teller relation \(\varepsilon_0/\varepsilon_\infty=\omega_L^2/\omega_T^2\).

## (c) The Faust-Henry coefficient

**Let \(C\) be the ratio of the ion-mediated to the direct electronic change of \(\chi\) in a static field. Find \(C\), and express the LO modulation through it.**

In a static field,

\[
au+bE=\left(\frac{ae^*}{K}+b\right)E=b(1+C)E,
\qquad
C=\frac{a\,e^*}{b\,\mu\omega_T^2}.
\]

For a mode of frequency \(\omega\), the equation of motion gives \(E=\mu(\omega_T^2-\omega^2)u/e^*\). Therefore

\[
au+bE=au\left[1+\frac{b\mu(\omega_T^2-\omega^2)}{ae^*}\right]
=au\left[1+\frac{\omega_T^2-\omega^2}{C\omega_T^2}\right].
\]

At \(\omega=\omega_T\) this is \(au\). At \(\omega=\omega_L\) the bracket becomes

\[
B=1-\frac{\Delta}{C},\qquad \Delta=\frac{\omega_L^2-\omega_T^2}{\omega_T^2}.
\]

If \(C<0\), the two contributions oppose each other in a static field but add in the LO mode. The reason is the direction of the field: a static field pushes the ions so that \(e^*\mathbf u\) is parallel to \(\mathbf E\), whereas in the LO mode \(\mathbf E\) is antiparallel to \(e^*\mathbf u\).

Three cases show the range. For \(|C|\to\infty\) the field contribution is negligible and \(B\to1\). For \(C=\Delta\) the LO scattering vanishes by cancellation. For \(a\to0\) the TO scattering vanishes, while the LO modulation \(auB\) tends to the finite value \(-b\mu\omega_T^2\Delta\,u/e^*\).

## (d) The intensity ratio

**Find the ratio of Stokes photon counts at temperature \(T\).**

The quantum amplitude requires the full oscillator energy. \(H\) is an energy at fixed field; the internal energy is obtained by adding \(V\mathbf E\cdot\mathbf P\) and the field energy \(VE^2/8\pi\). For the LO mode \(\mathbf P=-\mathbf E/4\pi\), so

\[
U=H-\frac{VE^2}{4\pi}+\frac{VE^2}{8\pi}
=\tfrac12Ku^2-e^*uE-\frac{V\varepsilon_\infty}{8\pi}E^2 .
\]

The LO field from (b) turns the last two terms into

\[
\frac{4\pi e^{*2}u^2}{V\varepsilon_\infty}-\frac{2\pi e^{*2}u^2}{V\varepsilon_\infty}
=\frac{2\pi e^{*2}u^2}{V\varepsilon_\infty}
=\tfrac12\mu(\omega_L^2-\omega_T^2)u^2 .
\]

Hence \(U=\tfrac12\mu\omega_L^2u^2\): the LO mode is an oscillator with the same mass and its own frequency. For either mode, apart from a common normalization by the number of cells,

\[
|\langle m+1|u|m\rangle|^2=\frac{m+1}{2\mu\omega}.
\]

The thermal average replaces \(m+1\) by \(n+1\), with \(n=1/(e^{\omega/k_BT}-1)\).

The modulated polarization radiates as a dipole at the scattered frequency \(\omega_s\). Its power is proportional to \(\omega_s^4\), and division by the photon energy leaves \(\omega_s^3\) for the count. With \(G\) the ratio of polarization factors,

\[
\frac{I_{LO}}{I_{TO}}=G\left(\frac{\omega_{s,LO}}{\omega_{s,TO}}\right)^{3}
\frac{n_{LO}+1}{n_{TO}+1}\,\frac{\omega_T}{\omega_L}
\left[1-\frac{\omega_L^2-\omega_T^2}{C\,\omega_T^2}\right]^2 .
\]

If power is detected, the exponent 3 becomes 4. The intensities are integrated over each line, with equal optical collection. At low temperature the Bose ratio tends to 1. For \(k_BT\gg\omega_L\) it tends to \(\omega_T/\omega_L\), so this frequency ratio then enters squared.

## (e) Polarization factors

**Find the factors for backscattering from (001), (110) and (111).**

For incident and scattered polarizations \(\mathbf e,\mathbf e'\), define \(v_k=\sum_{ij}e'_i|\epsilon_{ijk}|e_j\). The LO factor is \((\mathbf v\cdot\hat{\mathbf q})^2\). Summing over both TO modes gives \(v^2-(\mathbf v\cdot\hat{\mathbf q})^2\).

On (001), \(e_z=e'_z=0\), so \(\mathbf v\) lies along \(z\) and only the LO mode scatters. With both polarizations along [110] its factor is 1.

On (110), \(e_x+e_y=0\), and likewise for \(\mathbf e'\). Then

\[
\mathbf v\cdot\hat{\mathbf q}=\frac{(e_x+e_y)e'_z+e_z(e'_x+e'_y)}{\sqrt2}=0 ,
\]

so only the TO modes scatter. With both polarizations along \([1\bar10]\), \(\mathbf v=(0,0,-1)\) and the factor is 1. Comparing these two faces gives \(G=1\).

On (111) with parallel polarizations, \(e_x+e_y+e_z=0\). Squaring this gives \(s=e_xe_y+e_ye_z+e_ze_x=-\tfrac12\). The LO factor is \((2s/\sqrt3)^2=\tfrac13\). Also

\[
s^2=e_x^2e_y^2+e_y^2e_z^2+e_z^2e_x^2+2e_xe_ye_z(e_x+e_y+e_z),
\]

whose last term vanishes, so \(v^2=4s^2=1\). The TO factor is \(\tfrac23\) and \(G=\tfrac12\), whatever the angle of the polarization in the surface.

## (f) \(C\) from electro-optic data

**Express \(C\) through the Pockels coefficient \(r_{41}\) at fixed strain and the second-harmonic coefficient \(d_{14}\).**

SI units are used from here on; \(C\) is dimensionless and unaffected. The coefficient \(r_{41}\) is defined by \(\delta(\varepsilon^{-1})_{xy}=r_{41}E_z\). To first order \(\delta(\varepsilon^{-1})=-\varepsilon^{-1}\,\delta\varepsilon\,\varepsilon^{-1}\), and with \(\varepsilon=n_r^2\), where \(n_r\) is the refractive index,

\[
r_{41}=-\frac{b(1+C)}{n_r^4}.
\]

With clamped ions, \(\delta\chi_{xy}=bE_z\) integrates to \(P_x=\epsilon_{\rm vac}\,bE_yE_z\) at second order. For \(E_y=E_z=f\cos\omega t\), the amplitude at \(2\omega\) is \(\epsilon_{\rm vac}bf^2/2\). By definition it is \(2\epsilon_{\rm vac}d_{14}f^2\), so \(b=4d_{14}\) and

\[
1+C=-\frac{n_r^4\,r_{41}}{4d_{14}} .
\]

This step takes \(b\) to be independent of frequency. At fixed stress, piezoelectric strain would add to \(r_{41}\), and the formula would not apply.

## (g) A test on a model crystal

**Do these relations hold when a crystal is specified by its energy alone?**

Let each cell have four bonds \(\mathbf r_l=\mathbf d_l+\mathbf u\) of rest length \(d\), each holding two electrons in a two-level system. In atomic units,

\[
H=-\mathbf E\cdot\mathbf u+\sum_{l}\left[-2\sqrt{V_2^2\frac{d^4}{r_l^4}+\left(V_3-\tfrac12\mathbf E\cdot\mathbf r_l\right)^2}+\phi\,\frac{d^4}{r_l^4}\right].
\]

The choice \(\phi=V_2^2/\sqrt{V_2^2+V_3^2}\) removes the bond tension at rest. The round parameters \(V_2=0.2\) hartree, \(V_3=0.08\) hartree and \(d=4.6\) bohr do not represent GaAs.

Numerical derivatives of \(H\) give \(a\), \(b\), \(e^*\) and \(K\), and from them \(C=-0.3556\). Relaxing the ions in a static field and extracting the second harmonic from a time series gives the same value through (f). The force at \(\mathbf D=0\) gives \(\omega_L^2/\omega_T^2=1.277\), equal to \(\varepsilon_0/\varepsilon_\infty=4.299/3.367\). The formula then predicts \(B=1+0.277/0.3556=1.78\). Direct evaluation of \(\chi\) in the LO field agrees, for \(\mathbf q\) along [001] and along [111].

Finally, both oscillators were diagonalized on a grid at \(k_BT=\omega_T\), with a large ionic mass to suppress anharmonicity. The ratio of their thermal Stokes strengths is 2.614. The formula, with \(G\) and the scattered-light factor set to 1, also gives 2.614.

## (h) GaAs

**Evaluate \(C\) and the intensity ratio for 1064 nm light at 300 K.**

The inputs are rough typical values: TO and LO wavenumbers 268 and 292 cm\(^{-1}\), \(n_r=3.48\), \(r_{41}=-1.5\) pm/V and \(d_{14}=110\) pm/V. The axes are chosen so that \(d_{14}>0\). Then \(b=440\) pm/V, and

\[
b(1+C)=3.48^4\times1.5\ \text{pm/V}=220\ \text{pm/V},
\qquad C=\frac{220}{440}-1=-0.50 .
\]

The phonon splitting gives \(\Delta=(292/268)^2-1=0.187\), so \(B=1+0.187/0.50=1.374\) and \(B^2=1.889\). For \(G=1\),

\[
\frac{I_{LO}}{I_{TO}}=0.992\times0.960\times0.918\times1.889=1.65 ,
\]

where the first three factors are those of scattered light, Bose numbers and amplitude. On (111) with parallel polarizations the ratio is \(0.5\times1.65=0.83\): the TO line is the stronger one there, although the LO modulation per unit displacement is larger.

The separate contributions require \(e^*\) and \(a\). In SI units the splitting in (b) reads \(\omega_L^2-\omega_T^2=e^{*2}/(\epsilon_{\rm vac}V\mu\varepsilon_\infty)\). With \(\varepsilon_\infty=10.9\), lattice constant 0.565 nm (\(V\) is a quarter of its cube) and \(\mu=36.1\) atomic mass units, this gives \(|e^*|\approx2.2\,e\). The splitting does not fix the sign; the anion charge is taken as negative. The definition of \(C\) in (c) then gives \(a=Cb\mu\omega_T^2/e^*\approx95\) nm\(^{-1}\). An LO displacement of 1 pm, taken only as a unit of scale, carries a field of 0.81 MV/cm, about twice the static breakdown field of GaAs (roughly 0.4 MV/cm). It changes the SI susceptibility by 0.095 through the displacement and by 0.036 through the field.

**How well does a ratio determine \(C\)?** Let \(\rho\) be the measured ratio divided by all factors except \(B^2\). Then \(1-\Delta/C=\pm\sqrt\rho\), or

\[
C=\frac{\Delta}{1\mp\sqrt\rho}.
\]

The ratio 1.65 is compatible with \(C=-0.50\) and with \(C=0.079\). The electro-optic data select the first, because the full response is smaller than the electronic one. The relative sign of \(r_{41}\) and \(d_{14}\) matters: reversing it would give \(C=-1.5\) and a ratio of 1.11. With the correct sign, moving \(C\) to \(-0.4\) or \(-0.6\) changes the ratio to 1.88 or 1.50.

**Comparison with real GaAs.** Raman measurements on GaAs also give a coefficient of roughly \(-0.5\), but the inputs used here do not justify a second significant figure. The absence of free carriers is the assumption that doped devices break. At \(10^{16}\) electrons per cm\(^3\), with an effective mass of 0.067 electron masses, the plasma wavenumber is 35 cm\(^{-1}\), and undamped coupling, with the thermal motion of the electrons neglected, raises the LO line by 0.34 cm\(^{-1}\). This increases \(\Delta\) by about 0.0027, which at fixed phonon amplitude would raise the intensity ratio by about 0.8%. The coupled mode has a slightly smaller phonon amplitude, which leaves a rise of about 0.4%. Thermal motion of the electrons at 300 K and the backscattering wavevector increases the shift to about 0.38 cm\(^{-1}\) and leaves the rise near 0.4%. At \(10^{18}\) cm\(^{-3}\) the plasma wavenumber, which grows as the square root of density, is near 350 cm\(^{-1}\). The LO phonon and plasmon are then strongly mixed, and the formula for a bare LO phonon fails.

Retardation is unimportant here: the transverse field lowers the TO modulation per unit displacement by 0.007%, and the scattering amplitude by 0.008% once the slightly smaller displacement per quantum is included. This holds for backscattering; light returned from the back face of a transparent wafer also scatters forward, where \(q\) is small and the neglect of the transverse field can fail.

The band gap is a more serious limit. The photon energy is 1.165 eV and the gap about 1.42 eV. If a single resonance at the gap carried the whole response, the different LO and TO energies would change the ratio by about \(-2\%\). The susceptibility of such a resonance is already about 3 times its zero-frequency value, and its derivatives can vary more steeply. This is a deliberately severe model: in real GaAs \(n_r^2-1=11.1\) exceeds \(\varepsilon_\infty-1=9.9\) by only about 12%, and a square-root band edge in place of the single pole changes the ratio by about \(-0.5\%\). Moreover, the second harmonic of this laser, at 2.33 eV, lies above the gap. The \(d_{14}\) used here must therefore be read as \(b/4\), estimated from harmonic generation at longer wavelengths, and not as the second-harmonic coefficient at 1064 nm. The transfer is not free of dispersion: if 110 pm/V is a mid-infrared value, scaling it to 1064 nm with the linear susceptibilities (Miller's rule) raises \(b\) by 20 to 25%, which gives \(C\approx-0.6\) and a ratio near 1.5. A single constant \(C\) is best justified when the photon energy is well below the gap; taking \(b\) from second-harmonic data also requires twice the photon energy used there to be well below it.

The remaining digits are in the numerical output.

## Numbers as computed

```
TEST CRYSTAL (bond-orbital model, atomic units)
covalent energy V2: 0.2 hartree
polar energy V3: 0.08 hartree
bond length: 4.6 bohr
anion dynamical charge: -1.339 e
TO force constant: 0.0807 hartree/bohr^2
electronic dielectric constant: 3.367
static dielectric constant: 4.299
wL^2/wT^2 from force at D=0: 1.277
C from a, b, e, K: -0.35558
C from r41 and d14: -0.35558
LO bracket, formula: 1.7785
LO bracket, direct, q along 001: 1.7785
LO bracket, direct, q along 111: 1.7785
thermal LO/TO ratio, grid: 2.614
thermal LO/TO ratio, formula: 2.6138
GaAs (rough typical inputs)
TO wavenumber: 268 cm^-1
LO wavenumber: 292 cm^-1
lattice constant: 0.565 nm
electronic dielectric constant: 10.9
refractive index at laser: 3.48
laser wavelength: 1064 nm
temperature: 300 K
r41 at fixed strain: -1.5 pm/V
d14: 110 pm/V
b = 4 d14: 440 pm/V
b(1+C) = -n^4 r41: 220 pm/V
Faust-Henry coefficient C: -0.5
anion dynamical charge: -2.2 e
deformation coefficient a (SI chi): 95.3 1/nm
LO field for u = 1 pm: 0.811 MV/cm
delta chi from displacement: 0.0953
delta chi from field: 0.0357
(wL^2-wT^2)/wT^2: 0.1871
LO bracket: 1.374
LO bracket squared: 1.889
amplitude factor wT/wL: 0.9178
Bose factor ratio: 0.9601
scattered-light factor: 0.9921
LO/TO photon ratio, G = 1: 1.651
G on (111), parallel: 0.5
LO/TO photon ratio on (111): 0.8255
G = 1 ratio if C = -0.4: 1.88
G = 1 ratio if C = -0.6: 1.5
C values giving the same ratio: -0.500, 0.079
C with wrong relative sign: -1.5
G = 1 ratio with that C: 1.11
NEGLECTED EFFECTS (GaAs)
TO amplitude change, retardation: -0.007 %
electron density assumed: 1e+16 cm^-3
plasma wavenumber: 35 cm^-1
LO shift by plasmon coupling: 0.34 cm^-1
band gap (rough): 1.42 eV
photon energy: 1.165 eV
LO/TO change, single pole at gap: -2 %
growth of a gap pole from zero freq.: 3.06 times
```
